# Roughening temperature of a crystal surface from its renormalised stiffness: verification in Python

```python
"""
Result under test: a surface with energy
    H = integral d2r [ (g/2)|grad h|^2 - V cos(2 pi h/a) ]
roughens at k T_R = (2/pi) g_R a^2, where g_R is the stiffness renormalised
to infinite length, taken at T_R from the rough side.
Symbols: h height, a layer height, g stiffness (geometric mean if anisotropic),
V locking energy per area at short-distance cutoff b, K = g a^2/(kT),
y = V b^2/(kT), l = logarithm of the growing cutoff.
Flow: dK/dl = pi^3 y^2,  dy/dl = (2 - pi/K) y.
Microscopic check: body-centred solid-on-solid surface (six-vertex F model),
vertex weights w, w, 1 with w = exp(-eps/kT); neighbour heights differ by 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

pi = np.pi
kB = const.k / const.e                      # eV/K
to_SI = const.e / 1e-18                     # eV/nm^2 -> J/m^2

# ---------- Gaussian surface: decay exponent of the locking correlator ----------
N, Kx, Ky = 1024, 2.0, 0.8
q = 2 * pi * np.fft.fftfreq(N)
den = Kx * (2 - 2 * np.cos(q))[:, None] + Ky * (2 - 2 * np.cos(q))[None, :]
den[0, 0] = np.inf
cov = np.fft.ifft2(1 / den).real            # height covariance on a torus
msd = lambda r: 2 * (cov[0, 0] - cov[r, 0])
exponent_sum = 2 * pi**2 * (msd(32) - msd(16)) / np.log(2)
exponent_formula = 2 * pi / np.sqrt(Kx * Ky)
# finite torus: relative error of order (32/1024)^2 times a few
assert abs(exponent_sum / exponent_formula - 1) < 0.01

# ---------- tilt expansion checked by integrating over all heights ----------
lap = np.array([[4, -2, -2, 0], [-2, 4, 0, -2], [-2, 0, 4, -2], [0, -2, -2, 4.0]])
xs = np.array([0, 1, 0, 1.0])               # x positions on a 2 x 2 torus
K_small, v_small = 6.0, 0.02
ev, modes = np.linalg.eigh(lap)
nodes, wts = np.polynomial.hermite_e.hermegauss(30)
wts = wts / wts.sum()
grid = np.array(np.meshgrid(nodes, nodes, nodes, indexing="ij")).reshape(3, -1)
gw = np.einsum("i,j,k->ijk", wts, wts, wts).ravel()
u = (modes[:, 1:] / np.sqrt(K_small * ev[1:])) @ grid


def lnZ_direct(slope):
    total = 0.0
    for c in np.arange(16) / 16:            # mean height over one period
        phase_all = 2 * pi * (c + u + slope * xs[:, None])
        total += gw @ np.exp(v_small * np.cos(phase_all).sum(axis=0)) / 16
    return np.log(total)


C = np.linalg.pinv(lap) / K_small
G = np.diag(C)[:, None] + np.diag(C)[None, :] - 2 * C


def lnZ_pairs(slope):
    ph = np.cos(2 * pi * slope * (xs[:, None] - xs[None, :]))
    return v_small**2 / 4 * np.sum(ph * np.exp(-2 * pi**2 * G))


tilt_direct = lnZ_direct(0.2) - lnZ_direct(0.0)
tilt_pairs = lnZ_pairs(0.2) - lnZ_pairs(0.0)
# omitted fourth-order terms are relatively of order v_small^2 times a few
assert abs(tilt_direct / tilt_pairs - 1) < 5e-3

# ---------- one shell of pairs: second tilt derivative by quadrature ----------
K_t, y_t, dl, dp = 1.4, 0.05, 0.01, 1e-3
gx, gwt = np.polynomial.legendre.leggauss(8)
r = 1 + (np.exp(dl) - 1) * (gx + 1) / 2
rw = gwt * (np.exp(dl) - 1) / 2
ang = 2 * pi * np.arange(64) / 64


def f_shell(slope):
    mean_cos = np.cos(2 * pi * slope * r[:, None] * np.cos(ang)).mean(axis=1)
    return -y_t**2 / 4 * np.sum(rw * 2 * pi * r * mean_cos * r**(-2 * pi / K_t))


dK_quad = (f_shell(dp) - 2 * f_shell(0) + f_shell(-dp)) / dp**2 / dl
dK_formula = pi**3 * y_t**2
assert abs(dK_quad / dK_formula - 1) < 0.01  # finite shell width

# ---------- microscopic surface: stiffness from transfer-matrix eigenvalues ----------


def phase(x, w, regime):
    if regime == "rough":
        return 2 * np.arctan(np.tanh(x) / np.tan(w))
    if regime == "critical":
        return 2 * np.arctan(x / w)
    return 2 * np.arctan(np.tan(x) / np.tanh(w)) + 2 * pi * np.round(x / pi)


def dphase(x, w, regime):
    if regime == "rough":
        return 2 * np.sin(2 * w) / (np.cosh(2 * x) - np.cos(2 * w))
    if regime == "critical":
        return 2 * w / (w * w + x * x)
    return 2 * np.sinh(2 * w) / (np.cosh(2 * w) - np.cos(2 * x))


def log_eigenvalue(L, M, width, regime):
    """Log of largest eigenvalue with M down arrows, without the part common to all M."""
    I = np.arange(M // 2) + 0.5
    if regime == "locked":
        x = pi * I / (L - M)
    else:
        x = width / pi * np.arcsinh(np.tan(2 * pi * I / L))

    def residual(z):
        d, s = z[:, None] - z[None, :], z[:, None] + z[None, :]
        pair = phase(d, width, regime) + phase(s, width, regime)
        return L * phase(z, width / 2, regime) - pair.sum(axis=1) - 2 * pi * I

    F = residual(x)
    for _ in range(80):
        if np.max(np.abs(F)) < 1e-9:
            break
        dm = dphase(x[:, None] - x[None, :], width, regime)
        ds = dphase(x[:, None] + x[None, :], width, regime)
        J = np.diag(L * dphase(x, width / 2, regime) - (dm + ds).sum(axis=1)) + dm - ds
        step, t = np.linalg.solve(J, -F), 1.0
        while t > 1e-8:
            trial = x + t * step
            if np.all(trial > 0):
                Fn = residual(trial)
                if np.linalg.norm(Fn) < np.linalg.norm(F):
                    break
            t /= 2
        assert t > 1e-8, "Newton search stalled"
        x, F = trial, Fn
    assert np.max(np.abs(F)) < 1e-9
    if regime == "rough":
        ratio = np.sin(width)**2 / np.sinh(x)**2
    elif regime == "critical":
        ratio = 1 / x**2
    else:
        ratio = np.sinh(width)**2 / np.sin(x)**2
    return np.log1p(ratio).sum()


def K_strip(L, width, regime):
    """Total height change 4 across width L costs 8 K/L per row, in units of kT."""
    flat = log_eigenvalue(L, L // 2, width, regime)
    tilted = log_eigenvalue(L, L // 2 - 2, width, regime)
    return L / 8 * (flat - tilted)


def K_direct(L, w):
    W = np.zeros((2, 2, 2, 2))              # left, down, right, up
    for h in range(2):
        for v in range(2):
            W[h, v, h, v] = w
            if h != v:
                W[h, v, v, h] = 1.0
    cell = W.transpose(0, 2, 1, 3)
    T = cell
    for n in range(2, L + 1):
        T = np.einsum("lmab,mrcd->lracbd", T, cell).reshape(2, 2, 2**n, 2**n)
    T = np.einsum("llab->ab", T)
    downs = np.array([bin(i).count("1") for i in range(2**L)])
    top = []
    for M in (L // 2, L // 2 - 2):
        idx = np.where(downs == M)[0]
        top.append(np.max(np.abs(np.linalg.eigvals(T[np.ix_(idx, idx)]))))
    return L / 8 * np.log(top[0] / top[1])


cases = {"rough": (pi / 3, 1 / (2 * np.cos(pi / 6))),
         "critical": (1.0, 0.5),
         "locked": (2.0, 1 / (2 * np.cosh(1.0)))}
direct8, bethe8 = {}, {}
for name, (width, w) in cases.items():
    direct8[name] = K_direct(8, w)
    bethe8[name] = K_strip(8, width, name)
    assert abs(direct8[name] - bethe8[name]) < 1e-7
K_rough = [K_strip(L, cases["rough"][0], "rough") for L in (128, 512)]
K_lock = [K_strip(L, cases["locked"][0], "locked") for L in (128, 512)]
sizes = (64, 512, 4096)
K_crit = [K_strip(L, 1.0, "critical") for L in sizes]
assert abs(K_rough[1] - K_rough[0]) < 2e-3 and K_rough[1] < pi / 2
assert K_lock[1] > 3 * K_lock[0]
k1, k2, k3 = K_crit                         # limit of K_inf - c/(ln L + d)
K_limit = (k2 * (k1 + k3) - 2 * k1 * k3) / (2 * k2 - k1 - k3)
# neglected ln(ln L) terms shift the extrapolated value by a few parts in 1000
assert abs(K_limit / (pi / 2) - 1) < 0.01
inv_x = [1 / (pi / k - 2) for k in K_crit]
log_slope = (inv_x[2] - inv_x[1]) / np.log(sizes[2] / sizes[1])
# the flow predicts 1; the next correction is of order 1/(2 ln L), about 0.06
assert abs(log_slope - 1) < 0.12

# ---------- worked example: rough regime of a silver (110) surface ----------
a, gX, gY, V, b = 0.144, 8.0, 3.5, 0.015, 0.4       # nm, eV/nm^2, nm
g0 = np.sqrt(gX * gY)
separatrix = pi - pi * np.log(pi / 2)


def start(T, g=g0, cut=b):
    return g * a**2 / (kB * T), V * cut**2 / (kB * T)


def invariant(K, y):
    return 2 * K - pi * np.log(K) - pi**3 * y**2 / 2


def roughening_T(g=g0, cut=b):
    bare = 2 * g * a**2 / (pi * kB)
    return brentq(lambda T: invariant(*start(T, g, cut)) - separatrix,
                  bare, 3 * bare, xtol=1e-10)


def K_settled(T):
    c = invariant(*start(T))
    return brentq(lambda K: invariant(K, 0) - c, 0.2, pi / 2, xtol=1e-13)


def run_flow(T, l_end):
    locked = lambda l, s: s[1] - 0.3
    locked.terminal = True
    rhs = lambda l, s: [pi**3 * s[1]**2, (2 - pi / s[0]) * s[1]]
    return solve_ivp(rhs, (0, l_end), start(T), events=locked, rtol=1e-9, atol=1e-12)


T_bare = 2 * g0 * a**2 / (pi * kB)
T_R = roughening_T()
above, below = run_flow(1.001 * T_R, 600), run_flow(0.999 * T_R, 600)
assert above.status == 0 and below.status == 1
K_above = above.y[0, -1]
assert abs(K_above - K_settled(1.001 * T_R)) < 1e-5
cusp = (pi / 2 - K_settled(T_R * (1 + 4e-5))) / (pi / 2 - K_settled(T_R * (1 + 1e-5)))
assert abs(cusp - 2) < 0.03                 # square-root approach
g_R = pi * kB * T_R / (2 * a**2)
terrace = 100.0
K_terrace = run_flow(T_R, np.log(terrace / b)).y[0, -1]
lock_run = run_flow(0.9 * T_R, 600)
assert lock_run.status == 1
lock_length = b * np.exp(lock_run.t[-1])

# ---------- size of neglected effects ----------
T_soft = roughening_T(g=0.9 * g0)
T_cut_lo, T_cut_hi = roughening_T(cut=0.75 * b), roughening_T(cut=1.25 * b)
T_linear = brentq(lambda T: pi / start(T)[0] - 2 - 2 * pi * start(T)[1], T_bare, 3 * T_bare)
aniso = (np.sqrt(gX / gY) + np.sqrt(gY / gX)) / 2
slope2 = kB * T_R * (pi / b)**2 / (4 * pi * g0) * aniso
phonon, T_melt = 0.020, 1200.0              # rough typical values, eV and K
half = phonon / (2 * kB * T_R)
quantum = half / np.tanh(half) - 1
harmonic2 = 2 - 4 * pi / (pi / 2)

K0, y0 = start(T_R)
print(f"correlator exponent, mode sum: {exponent_sum:.4f}")
print(f"correlator exponent, formula: {exponent_formula:.4f}")
print(f"tilt change of ln Z, direct: {tilt_direct:.5e}")
print(f"tilt change of ln Z, pairs: {tilt_pairs:.5e}")
print(f"dK/dl at K=1.4, y=0.05, quadrature: {dK_quad:.5f}")
print(f"dK/dl at K=1.4, y=0.05, formula: {dK_formula:.5f}")
for name, (width, w) in cases.items():
    print(f"F model {name}: kT/eps = {-1 / np.log(w):.4f}")
    print(f"  K width 8, direct / Bethe: {direct8[name]:.6f} / {bethe8[name]:.6f}")
print(f"K rough, widths 128, 512: {K_rough[0]:.5f}, {K_rough[1]:.5f}")
print(f"K locked, widths 128, 512: {K_lock[0]:.3f}, {K_lock[1]:.3f}")
for L, k in zip(sizes, K_crit):
    print(f"K critical, width {L}: {k:.5f}")
print(f"K critical, extrapolated: {K_limit:.4f}")
print(f"pi/2: {pi / 2:.4f}")
print(f"slope of 1/(pi/K-2) against ln L: {log_slope:.4f}")
print(f"layer height a: {a} nm; cutoff b: {b} nm")
print(f"bare stiffnesses: {gX}, {gY} eV/nm^2")
print(f"geometric mean stiffness: {g0:.4f} eV/nm^2")
print(f"locking amplitude V: {V} eV/nm^2")
print(f"T from bare stiffness: {T_bare:.1f} K")
print(f"roughening temperature T_R: {T_R:.1f} K")
print(f"k T_R: {kB * T_R:.5f} eV")
print(f"starting K and y at T_R: {K0:.4f}, {y0:.5f}")
print(f"renormalised stiffness at T_R: {g_R:.4f} eV/nm^2")
print(f"  the same in SI: {g_R * to_SI:.4f} J/m^2")
print(f"K settled at 1.001 T_R, flow: {K_above:.5f}")
print(f"cusp ratio for 4x distance from T_R: {cusp:.4f}")
print(f"stiffness at T_R on {terrace:.0f} nm: {K_terrace * kB * T_R / a**2:.4f} eV/nm^2")
print(f"  shortfall from infinite length: {100 * (1 - K_terrace / (pi / 2)):.2f} %")
print(f"length where y = 0.3 at 0.9 T_R: {lock_length:.0f} nm")
print(f"T_R if bare stiffness is 10 % lower: {T_soft:.1f} K")
print(f"T_R for b 25 % smaller, larger: {T_cut_lo:.1f}, {T_cut_hi:.1f} K")
print(f"T_R from separatrix linearised at its end: {T_linear:.1f} K")
print(f"mean square slope, wave numbers to pi/b: {slope2:.4f}")
print(f"rough phonon energy: {phonon * 1000:.0f} meV")
print(f"quantum excess of mode fluctuation: {100 * quantum:.2f} %")
print(f"second harmonic growth rate at T_R: {harmonic2:.1f}")
print(f"T_R / rough melting point ({T_melt:.0f} K): {T_R / T_melt:.2f}")
print("done: every assertion held")
```

Printed output:

```
correlator exponent, mode sum: 4.9645
correlator exponent, formula: 4.9673
tilt change of ln Z, direct: -1.33798e-04
tilt change of ln Z, pairs: -1.33840e-04
dK/dl at K=1.4, y=0.05, quadrature: 0.07733
dK/dl at K=1.4, y=0.05, formula: 0.07752
F model rough: kT/eps = 1.8205
  K width 8, direct / Bethe: 1.048320 / 1.048320
F model critical: kT/eps = 1.4427
  K width 8, direct / Bethe: 1.283386 / 1.283386
F model locked: kT/eps = 0.8874
  K width 8, direct / Bethe: 2.509874 / 2.509874
K rough, widths 128, 512: 1.04700, 1.04718
K locked, widths 128, 512: 22.177, 87.749
K critical, width 64: 1.40441
K critical, width 512: 1.45883
K critical, width 4096: 1.48587
K critical, extrapolated: 1.5663
pi/2: 1.5708
slope of 1/(pi/K-2) against ln L: 1.0738
layer height a: 0.144 nm; cutoff b: 0.4 nm
bare stiffnesses: 8.0, 3.5 eV/nm^2
geometric mean stiffness: 5.2915 eV/nm^2
locking amplitude V: 0.015 eV/nm^2
T from bare stiffness: 810.6 K
roughening temperature T_R: 895.3 K
k T_R: 0.07715 eV
starting K and y at T_R: 1.4222, 0.03111
renormalised stiffness at T_R: 5.8442 eV/nm^2
  the same in SI: 0.9363 J/m^2
K settled at 1.001 T_R, flow: 1.54820
cusp ratio for 4x distance from T_R: 1.9992
stiffness at T_R on 100 nm: 5.5799 eV/nm^2
  shortfall from infinite length: 4.52 %
length where y = 0.3 at 0.9 T_R: 539 nm
T_R if bare stiffness is 10 % lower: 813.9 K
T_R for b 25 % smaller, larger: 858.9, 940.8 K
T_R from separatrix linearised at its end: 890.3 K
mean square slope, wave numbers to pi/b: 0.0778
rough phonon energy: 20 meV
quantum excess of mode fluctuation: 0.56 %
second harmonic growth rate at T_R: -6.0
T_R / rough melting point (1200 K): 0.75
done: every assertion held
```
